# Band Velocity in a Nonorthogonal Basis and the Overlap Derivative: verification in Python

```python
# Result under test: for H c = E S c with c^dagger S c = 1, the band velocity is
#   v = dE/dk = c^dagger (dH/dk - E dS/dk) c        (Hartree atomic units).
# H, S: Hamiltonian and overlap matrices of Bloch sums with phases exp(i k R).
# "Dropped" means c^dagger (dH/dk) c, that is, the overlap derivative left out.
# Model: 1D chain of Gaussian wells -depth*exp(-x^2/width^2), one per cell,
# with s-type exp(-alpha x^2) and p-type x exp(-alpha x^2) orbitals on each site.
import numpy as np
from scipy.linalg import eigh, toeplitz
from scipy.constants import physical_constants

a, depth, width, alpha = 4.0, 1.0, 1.5, 0.35
cells = np.arange(-6, 7)
x = np.linspace(-45.0, 45.0, 3601)
dx = x[1] - x[0]
potential = -depth * sum(np.exp(-((x - n * a) / width) ** 2)
                         for n in range(-18, 19))
velocity_kms = physical_constants["atomic unit of velocity"][0] / 1000.0


def orbital(kind, exponent, y):
    """Normalized orbital and its derivative."""
    g = np.exp(-exponent * y * y)
    norm2 = np.sqrt(np.pi / (2 * exponent))
    if kind == "s":
        f, df = g, -2 * exponent * y * g
    else:
        f, df = y * g, (1 - 2 * exponent * y * y) * g
        norm2 = norm2 / (4 * exponent)
    return f / np.sqrt(norm2), df / np.sqrt(norm2)


def build(basis, shift=0.0):
    """Real-space overlap, Hamiltonian and momentum matrices by quadrature."""
    home = [orbital(kind, ex, x) for kind, ex in basis]
    f0 = np.array([o[0] for o in home])
    d0 = np.array([o[1] for o in home])
    S, H, P = [], [], []
    for n in cells:
        moved = [orbital(kind, ex, x - n * a) for kind, ex in basis]
        f = np.array([o[0] for o in moved])
        d = np.array([o[1] for o in moved])
        S.append(f0 @ f.T * dx)
        H.append((0.5 * d0 @ d.T + (f0 * (potential + shift)) @ f.T) * dx)
        P.append(-1j * f0 @ d.T * dx)
    return np.array(S), np.array(H), np.array(P)


def bloch(M, k):
    """Bloch matrix and its analytic k derivative."""
    phase = np.exp(1j * k * a * cells)
    return (np.tensordot(phase, M, 1),
            np.tensordot(1j * a * cells * phase, M, 1))


def expect(C, M):
    return np.einsum("in,ij,jn->n", C.conj(), M, C).real


def bands(model, k):
    """Energies, velocities, dropped velocities, <dS/dk>, <p>, vectors."""
    S, dS = bloch(model[0], k)
    H, dH = bloch(model[1], k)
    E, C = eigh(H, S)
    hpart, spart = expect(C, dH), expect(C, dS)
    return E, hpart - E * spart, hpart, spart, expect(C, bloch(model[2], k)[0]), C


def energies(model, k):
    return eigh(bloch(model[1], k)[0], bloch(model[0], k)[0],
                eigvals_only=True)


def slope(f, k, d=2e-3):
    """Eighth-order central difference."""
    rule = (4 / 5, -1 / 5, 4 / 105, -1 / 280)
    return sum(w * (f(k + m * d) - f(k - m * d))
               for m, w in enumerate(rule, 1)) / d


def slope_fourth(f, k, d):
    """Fourth-order central difference, kept to show its error."""
    return (8 * (f(k + d) - f(k - d)) - (f(k + 2 * d) - f(k - 2 * d))) / (12 * d)


def plane_wave(k, nmax=15):
    """Lowest band and its momentum expectation in plane waves."""
    G = 2 * np.pi / a * np.arange(-nmax, nmax + 1)
    dG = G[:, None] - G[None, :]
    V = -depth * width * np.sqrt(np.pi) / a * np.exp(-(dG * width) ** 2 / 4)
    E, C = np.linalg.eigh(np.diag(0.5 * (k + G) ** 2) + V)
    return E[0], np.sum(C[:, 0] ** 2 * (k + G))


basis_s = [("s", alpha)]
basis_sp = [("s", alpha), ("p", alpha)]
basis_big = [(kind, ex) for ex in (0.3, 1.0, 3.0) for kind in "sp"]
one, two, big = build(basis_s), build(basis_sp), build(basis_big)
ks = np.linspace(0.05, 0.95, 19) * np.pi / a
kx = np.pi / (3 * a)

# Quadrature against the closed form of the Gaussian overlap.
assert np.allclose(one[0][:, 0, 0], np.exp(-alpha * (cells * a) ** 2 / 2),
                   atol=1e-11)

print("INPUT (1D model chain)")
print(f"spacing a = {a:.2f} bohr, well depth = {depth:.2f} hartree")
print(f"well width = {width:.2f} bohr, alpha = {alpha:.2f} bohr^-2")
print(f"example k = pi/(3a) = {kx:.5f} bohr^-1")

# Velocity formula against differences of eigenvalues, in three bases.
# The second band of the largest basis bends sharply near k = 0, where the
# third band is close; a low-order difference is not accurate enough there.
worst, coarse = 0.0, np.zeros(2)
for model, count in ((one, 1), (two, 2), (big, 2)):
    for k in ks:
        formula = bands(model, k)[1][:count]

        def levels(q):
            return energies(model, q)[:count]

        worst = max(worst, np.max(abs(formula - slope(levels, k))))
        for i, d in enumerate((2e-3, 1e-3)):
            error = np.max(abs(formula - slope_fourth(levels, k, d)))
            coarse[i] = max(coarse[i], error)
gamma = energies(big, 0.0)
print(f"gap of bands 2 and 3 at k = 0: {gamma[2] - gamma[1]:.5f} hartree")
print(f"4th-order difference, step 0.002, 0.001: {coarse[0]:.1e}, "
      f"{coarse[1]:.1e} a.u.")
print(f"largest |formula - 8th-order difference| = {worst:.1e} a.u.")
assert worst < 1e-7

# One orbital, nearest neighbours: closed form against numerical slope.
i0 = len(cells) // 2
eps, h = one[1][i0, 0, 0], one[1][i0 + 1, 0, 0]
s = one[0][i0 + 1, 0, 0]


def energy_nn(k):
    return (eps + 2 * h * np.cos(k * a)) / (1 + 2 * s * np.cos(k * a))


den = 1 + 2 * s * np.cos(kx * a)
v_nn = -2 * a * (h - eps * s) * np.sin(kx * a) / den ** 2
drop_nn = -2 * a * h * np.sin(kx * a) / den
assert abs(v_nn - slope(energy_nn, kx)) < 1e-9
E1, v1, d1, s1, p1, _ = [q[0] for q in bands(one, kx)]
print("ONE ORBITAL, k = pi/(3a)")
print(f"eps = {eps:.6f}, h = {h:.6f} hartree, s = {s:.6f}")
print(f"nearest neighbours: E = {energy_nn(kx):.6f} hartree")
print(f"nearest neighbours: v = {v_nn:.5f}, dropped = {drop_nn:.5f} a.u.")
print(f"all neighbours: E = {E1:.6f} hartree")
print(f"all neighbours: v = {v1:.5f}, dropped = {d1:.5f} a.u.")

# Packet drift from i S dc/dt = H c in real space; no k derivative is used.
f_home, f_next = orbital("s", alpha, x)[0], orbital("s", alpha, x - a)[0]
assert abs(np.sum(x * f_home * f_next) * dx - s * a / 2) < 1e-11
sites, start, spread, time = 320, 110, 20.0, 1500.0
column_s, column_h = np.zeros(sites), np.zeros(sites)
column_s[:7], column_h[:7] = one[0][i0:, 0, 0], one[1][i0:, 0, 0]
S_chain, H_chain = toeplitz(column_s), toeplitz(column_h)
n = np.arange(sites)
packet = np.exp(-(n - start) ** 2 / (4 * spread ** 2) + 1j * kx * a * n)
packet /= np.sqrt((packet.conj() @ S_chain @ packet).real)
E_chain, C_chain = eigh(H_chain, S_chain)
weights = C_chain.T @ S_chain @ packet
later = C_chain @ (np.exp(-1j * E_chain * time) * weights)


def centroid(c):
    return np.sum(a * n * (c.conj() * (S_chain @ c)).real)


drift = (centroid(later) - centroid(packet)) / time
assert abs(drift / v1 - 1) < 3e-3
assert abs(drift - d1) > 0.1 * abs(v1)
print(f"packet: {sites} sites, spread {spread:.0f} cells, time {time:.0f} a.u.")
print(f"packet drift velocity = {drift:.5f} a.u.")

# Two orbitals: all parts of the matrix formula at the example k.
S, dS = bloch(two[0], kx)
H, dH = bloch(two[1], kx)
E, v, dropped, spart, momentum, C = bands(two, kx)
c = C[:, 0] * np.exp(-1j * np.angle(C[0, 0]))
assert abs((c.conj() @ S @ c).real - 1) < 1e-12
unit = c / np.linalg.norm(c)
print("S AND P ORBITALS, LOWEST BAND, k = pi/(3a)")
for name, M in (("S", S), ("H", H), ("dS/dk", dS), ("dH/dk", dH)):
    assert max(abs(M[0, 0].imag), abs(M[1, 1].imag), abs(M[0, 1].real)) < 1e-10
    print(f"{name}: ss {M[0, 0].real:.6f}, pp {M[1, 1].real:.6f}, "
          f"sp {M[0, 1].imag:.6f} i (a.u.)")
print(f"c_s = {c[0].real:.6f}, c_p = {c[1].imag:.6f} i")
print(f"E = {E[0]:.6f} hartree")
print(f"c+ dH/dk c = {dropped[0]:.6f} a.u. (dropped velocity)")
print(f"c+ dS/dk c = {spart[0]:.6f} bohr")
print(f"v = {v[0]:.6f} a.u. = {v[0] * velocity_kms:.1f} km/s")
print(f"dropped = {dropped[0] * velocity_kms:.1f} km/s")
print(f"relative error of dropped = {100 * (dropped[0] / v[0] - 1):.1f} %")
print(f"c+ S c if instead c+ c = 1: {(unit.conj() @ S @ unit).real:.5f}")


# Loewdin basis: overlap is the unit matrix, so only its Hamiltonian changes.
def root(M, power):
    w, U = np.linalg.eigh(M)
    return (U * w ** power) @ U.conj().T


def loewdin(k):
    r = root(bloch(two[0], k)[0], -0.5)
    return r @ bloch(two[1], k)[0] @ r


b = root(S, 0.5) @ c
v_loewdin = (b.conj() @ slope(loewdin, kx) @ b).real
assert abs(v_loewdin - v[0]) < 1e-8
print(f"v from Loewdin Hamiltonian = {v_loewdin:.6f} a.u.")

# Lowest band at five interior k points, and dependence on the energy zero
# (potential rebuilt each time).
print("LOWEST BAND, S AND P: ka/pi, E (hartree), v, dropped (a.u.)")
for j in range(1, 6):
    row = bands(two, j * np.pi / (6 * a))
    print(f"{j / 6:.4f}  {row[0][0]:.6f}  {row[1][0]:.5f}  {row[2][0]:.5f}")
E_edge = [energies(two, 0.0)[0], energies(two, np.pi / a)[0]]
middle = sum(E_edge) / 2
print(f"E(0) = {E_edge[0]:.6f}, E(pi/a) = {E_edge[1]:.6f} hartree")
print("ENERGY ZERO: constant added (hartree), v, dropped (a.u.)")
seen = []
for shift in (0.0, 1.0, 2.0):
    row = bands(build(basis_sp, shift), kx)
    assert abs(row[1][0] - v[0]) < 1e-9
    seen.append(row[2][0])
    print(f"{shift:.1f}  {row[1][0]:.5f}  {row[2][0]:.5f}")
assert max(seen) - min(seen) > 0.1 * abs(v[0])
centred = build(basis_sp, -middle)


def band_error(model):
    rows = [bands(model, k) for k in ks]
    return max(abs(r[2][0] - r[1][0]) for r in rows)


v_max = max(abs(bands(two, k)[1][0]) for k in ks)
error_plain, error_centred = band_error(two), band_error(centred)
assert 1e-5 < error_centred < error_plain
print(f"largest v on the k grid = {v_max:.5f} a.u.")
print(f"largest error, original zero = {error_plain:.5f} a.u.")
print(f"largest error, zero at mid-band = {error_centred:.5f} a.u.")


# Doubled cell: the folded bands cross at K = pi/(2a).
def doubled(M, K):
    nb = M.shape[1]
    out = np.zeros((2 * nb, 2 * nb), complex)
    der = np.zeros_like(out)
    for i in range(2):
        for j in range(2):
            for m in range(-4, 5):
                step = 2 * m + j - i
                if abs(step) <= cells[-1]:
                    block = np.exp(2j * K * a * m) * M[step + i0]
                    place = np.s_[i * nb:(i + 1) * nb, j * nb:(j + 1) * nb]
                    out[place] += block
                    der[place] += 2j * a * m * block
    return out, der


K = np.pi / (2 * a)
S2, dS2 = doubled(two[0], K)
H2, dH2 = doubled(two[1], K)
E2, C2 = eigh(H2, S2)
assert abs(E2[1] - E2[0]) < 1e-10
pair = C2[:, :2]
slopes = np.linalg.eigvalsh(pair.conj().T @ (dH2 - E2[0] * dS2) @ pair)


def energies2(q):
    return eigh(doubled(two[1], q)[0], doubled(two[0], q)[0],
                eigvals_only=True)


d = 1e-4
up = (energies2(K + d)[1] - energies2(K - d)[0]) / (2 * d)
down = (energies2(K + d)[0] - energies2(K - d)[1]) / (2 * d)
assert np.allclose(slopes, [down, up], atol=1e-6)
assert np.allclose(slopes, [-abs(bands(two, K)[1][0]), abs(bands(two, K)[1][0])],
                   atol=1e-8)
print(f"DOUBLED CELL: crossing slopes {slopes[0]:.5f}, {slopes[1]:.5f} a.u.")

# Plane waves solve the same potential and size the error of each small basis.
reference = np.array([plane_wave(k) for k in ks])
E_pw, v_pw = plane_wave(kx)
assert abs(v_pw - slope(lambda q: plane_wave(q)[0], kx)) < 1e-8
change = abs(plane_wave(kx, 20)[1] - v_pw)
assert change < 1e-8
print("BASIS TEST, k = pi/(3a): orbitals, E (hartree), v, <p> (a.u.)")
deviation, mismatch = [], []
for model in (one, two, big):
    rows = [bands(model, k) for k in ks]
    E_low = np.array([r[0][0] for r in rows])
    v_low = np.array([r[1][0] for r in rows])
    p_low = np.array([r[4][0] for r in rows])
    assert np.all(E_low > reference[:, 0] - 1e-9)
    deviation.append(np.max(abs(v_low - reference[:, 1])))
    mismatch.append(np.max(abs(v_low - p_low)))
    row = bands(model, kx)
    print(f"{model[0].shape[1]}  {row[0][0]:.6f}  {row[1][0]:.5f}  {row[4][0]:.5f}")
print(f"plane waves: E = {E_pw:.6f} hartree, v = <p> = {v_pw:.5f} a.u.")
print(f"change of v from 31 to 41 plane waves = {change:.1e} a.u.")
print("largest |v - plane-wave v|, 1, 2, 6 orbitals (a.u.): "
      + ", ".join(f"{q:.5f}" for q in deviation))
print("largest |v - <p>|, 1, 2, 6 orbitals (a.u.): "
      + ", ".join(f"{q:.5f}" for q in mismatch))
assert deviation[2] < 0.5 * deviation[0]
assert mismatch[2] < 0.5 * mismatch[0]
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUT (1D model chain)
spacing a = 4.00 bohr, well depth = 1.00 hartree
well width = 1.50 bohr, alpha = 0.35 bohr^-2
example k = pi/(3a) = 0.26180 bohr^-1
gap of bands 2 and 3 at k = 0: 0.07389 hartree
4th-order difference, step 0.002, 0.001: 1.5e-06, 9.4e-08 a.u.
largest |formula - 8th-order difference| = 1.9e-10 a.u.
ONE ORBITAL, k = pi/(3a)
eps = -0.627279, h = -0.081021 hartree, s = 0.060810
nearest neighbours: E = -0.667698 hartree
nearest neighbours: v = 0.26398, dropped = 0.52915 a.u.
all neighbours: E = -0.667648 hartree
all neighbours: v = 0.26469, dropped = 0.52997 a.u.
packet: 320 sites, spread 20 cells, time 1500 a.u.
packet drift velocity = 0.26463 a.u.
S AND P ORBITALS, LOWEST BAND, k = pi/(3a)
S: ss 1.060796, pp 0.720566, sp -0.249359 i (a.u.)
H: ss -0.708238, pp 0.105865, sp 0.245322 i (a.u.)
dS/dk: ss -0.421494, pp 1.942055, sp -0.575094 i (a.u.)
dH/dk: ss 0.562193, pp -0.992034, sp 0.563288 i (a.u.)
c_s = 0.937799, c_p = 0.120880 i
E = -0.676945 hartree
c+ dH/dk c = 0.352226 a.u. (dropped velocity)
c+ dS/dk c = -0.211927 bohr
v = 0.208763 a.u. = 456.7 km/s
dropped = 770.6 km/s
relative error of dropped = 68.7 %
c+ S c if instead c+ c = 1: 1.11847
v from Loewdin Hamiltonian = 0.208763 a.u.
LOWEST BAND, S AND P: ka/pi, E (hartree), v, dropped (a.u.)
0.1667  -0.697235  0.10164  0.15886
0.3333  -0.676945  0.20876  0.35223
0.5000  -0.642896  0.30814  0.55463
0.6667  -0.598008  0.36643  0.68262
0.8333  -0.552127  0.30297  0.56822
E(0) = -0.703827, E(pi/a) = -0.529778 hartree
ENERGY ZERO: constant added (hartree), v, dropped (a.u.)
0.0  0.20876  0.35223
1.0  0.20876  0.14030
2.0  0.20876  -0.07163
largest v on the k grid = 0.36755 a.u.
largest error, original zero = 0.31936 a.u.
largest error, zero at mid-band = 0.03109 a.u.
DOUBLED CELL: crossing slopes -0.30814, 0.30814 a.u.
BASIS TEST, k = pi/(3a): orbitals, E (hartree), v, <p> (a.u.)
1  -0.667648  0.26469  0.13907
2  -0.676945  0.20876  0.22077
6  -0.678698  0.22054  0.22068
plane waves: E = -0.678704 hartree, v = <p> = 0.22067 a.u.
change of v from 31 to 41 plane waves = 0.0e+00 a.u.
largest |v - plane-wave v|, 1, 2, 6 orbitals (a.u.): 0.07742, 0.01321, 0.00025
largest |v - <p>|, 1, 2, 6 orbitals (a.u.): 0.18351, 0.01354, 0.00027
ALL CHECKS PASSED
```
